# The centring barrier of a screw dislocation in a freely twisting cylinder: a numerical check

```python
"""
Screw dislocation in a long cylinder that is free to twist.
Result under test: with x = (distance from axis)/(cylinder radius R),
  energy per length = K [ ln(R/r0) + ln(1-x^2) - (1-x^2)^2 ],
  K = mu b^2/(4 pi), mu shear modulus, b Burgers vector, r0 core radius.
The axis is a local minimum; the ridge against escape of a straight line is
at x = sqrt(1 - 1/sqrt(2)), with height K (1 - ln 2)/2 per length.
Tests use R = b = mu = 1; the example uses nm, eV, MPa and K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

# ---------- derived formulas, energies in units of K, lengths in R ----------
def f_formula(x):
    return np.log(1 - x**2) - (1 - x**2)**2

def slope_formula(x):
    return -2*x/(1 - x**2) + 4*x*(1 - x**2)

x_ridge = np.sqrt(1 - 1/np.sqrt(2))
ridge_height = (1 - np.log(2))/2

# ---------- strain energy by direct quadrature over the cross-section -------
CORE = 1e-3
gauss_t, gauss_w = np.polynomial.legendre.leggauss(60)
angles = np.arange(256)*2*np.pi/256

def section_integrals(d):
    """Untwisted energy, torque, torsional stiffness, net shear force."""
    reach = -d*np.cos(angles) + np.sqrt(1 - (d*np.sin(angles))**2)
    half = 0.5*np.log(reach/CORE)
    rho = CORE*np.exp(half[:, None]*(gauss_t[None, :] + 1))
    area = rho**2*half[:, None]*gauss_w[None, :]*2*np.pi/256
    px = d + rho*np.cos(angles)[:, None]
    py = rho*np.sin(angles)[:, None]
    gx = -py/rho**2/(2*np.pi)
    gy = (px - d)/rho**2/(2*np.pi)
    if d > 0:
        dist2 = (px - 1/d)**2 + py**2
        gx = gx + py/dist2/(2*np.pi)
        gy = gy - (px - 1/d)/dist2/(2*np.pi)
    energy = 0.5*np.sum(area*(gx**2 + gy**2))
    torque = np.sum(area*(px*gy - py*gx))
    stiffness = np.sum(area*(px**2 + py**2))
    force = np.hypot(np.sum(area*gx), np.sum(area*gy))
    return energy, torque, stiffness, force

def f_numeric(d, spring=0.0):
    """Energy minimised over twist, in units of K, without ln(R/r0)."""
    energy, torque, stiffness, _ = section_integrals(d)
    twist = -torque/(stiffness + spring)
    total = energy + twist*torque + 0.5*(stiffness + spring)*twist**2
    return 4*np.pi*total + np.log(CORE)

worst_energy = 0.0
for d in (0.0, 0.2, 0.5, 0.7, 0.8):
    energy, torque, stiffness, force = section_integrals(d)
    untwisted = 4*np.pi*energy + np.log(CORE)
    assert abs(untwisted - np.log(1 - d**2)) < 5e-5
    assert abs(torque - (1 - d**2)/2) < 1e-5
    assert abs(stiffness - np.pi/2) < 1e-5
    assert abs(torque/stiffness - (1 - d**2)/np.pi) < 1e-5
    assert force < 1e-5
    worst_energy = max(worst_energy, abs(f_numeric(d) - f_formula(d)))
assert worst_energy < 5e-5

peak = minimize_scalar(lambda d: -f_numeric(d), bounds=(0.2, 0.8),
                       method="bounded", options={"xatol": 1e-7})
assert abs(peak.x - x_ridge) < 1e-4
assert abs(-peak.fun - f_numeric(0.0) - ridge_height) < 5e-5
assert f_numeric(0.05) > f_numeric(0.0)

# Force on the line: image stress outward, twist stress inward
for d in (0.2, 0.4, 0.7):
    _, torque, stiffness, _ = section_integrals(d)
    outward = 1/(2*np.pi*(1/d - d)) - torque/stiffness*d
    step = 1e-3
    drop = -(f_numeric(d + step) - f_numeric(d - step))/(2*step)/(4*np.pi)
    assert abs(outward - drop) < 2e-5

# Curvatures at the two stationary points from the quadrature energy
step = 0.01
curv_axis = 2*(f_numeric(step) - f_numeric(0.0))/step**2
curv_ridge = (f_numeric(x_ridge + step) - 2*f_numeric(x_ridge)
              + f_numeric(x_ridge - step))/step**2
assert abs(curv_axis - 2) < 0.03
assert abs(curv_ridge + 16*(1 - 1/np.sqrt(2))) < 0.03

# Partly blocked twist: share s of the twist compliance remains
share = 0.7
spring = np.pi/2*(1/share - 1)
held = minimize_scalar(lambda d: -f_numeric(d, spring), bounds=(0.1, 0.8),
                       method="bounded", options={"xatol": 1e-7})
x_held = np.sqrt(1 - 1/np.sqrt(2*share))
assert abs(held.x - x_held) < 1e-4
stiff_spring = np.pi/2*(1/0.4 - 1)
falling = [f_numeric(d, stiff_spring) for d in np.linspace(0, 0.8, 17)]
assert np.all(np.diff(falling) < 0)

# ---------- sixfold symmetry: antiplane shear along c is isotropic ----------
rng = np.random.default_rng(4)
voigt = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
raw = rng.normal(size=(6, 6))
raw = raw + raw.T
tensor = raw[voigt[:, :, None, None], voigt[None, None, :, :]]
mean = np.zeros((3, 3, 3, 3))
for k in range(6):
    c, s = np.cos(k*np.pi/3), np.sin(k*np.pi/3)
    rot = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]])
    mean += np.einsum("ai,bj,ck,dl,ijkl->abcd", rot, rot, rot, rot, tensor)/6
assert abs(mean[0, 2, 0, 2] - mean[1, 2, 1, 2]) < 1e-12
assert abs(mean[0, 2, 1, 2]) < 1e-12
for i in (0, 1):
    assert np.max(np.abs(mean[i, 2, :2, :2])) < 1e-12
    assert abs(mean[i, 2, 2, 2]) < 1e-12
assert abs(tensor[0, 2, 1, 2]) > 1e-3

# ---------- general cross-section by harmonic polynomials -------------------
class Section:
    """Section of area pi, mirror-symmetric about the x axis.
    turn = direction of one face normal; hexagon=False gives the circle."""
    def __init__(self, degree, turn=0.0, hexagon=True):
        t, w = np.polynomial.legendre.leggauss(80)
        local = t*np.pi/6
        apothem = np.sqrt(np.pi/(2*np.sqrt(3)))
        edge = apothem/np.cos(local) if hexagon else np.ones_like(local)
        theta = np.concatenate([turn + k*np.pi/3 + local for k in range(6)])
        radius = np.tile(edge, 6)
        weight = np.tile(w*np.pi/6, 6)
        self.n = np.arange(degree + 1)
        self.z = radius*np.exp(1j*theta)
        basis = radius[:, None]**self.n*np.cos(theta[:, None]*self.n)
        self.inverse = np.linalg.pinv(basis)
        self.torsion = self.inverse @ (radius**2/2)
        ray = (basis*radius[:, None]**2/(self.n + 2)) @ self.torsion
        self.volume = np.sum(weight*(ray - radius**4/8))

    def energy(self, x):
        powers = x**self.n.astype(float)
        image = powers @ (self.inverse @ np.log(np.abs(self.z - x)))
        stress_function = powers @ self.torsion - x**2/2
        return image - np.pi*stress_function**2/self.volume

    def ridge(self):
        best = minimize_scalar(lambda x: -self.energy(x), bounds=(0.2, 0.85),
                               method="bounded", options={"xatol": 1e-7})
        return best.x, -best.fun - self.energy(0.0)

circle = Section(80, hexagon=False)
for x in (0.0, 0.3, 0.6):
    assert abs(circle.energy(x) - f_formula(x)) < 1e-8
face_x, face_h = Section(80).ridge()
corner_x, corner_h = Section(80, turn=np.pi/6).ridge()
face_x_low, face_h_low = Section(40).ridge()
corner_x_low, corner_h_low = Section(40, turn=np.pi/6).ridge()
shift_x = max(abs(face_x - face_x_low), abs(corner_x - corner_x_low))
shift_h = max(abs(face_h - face_h_low), abs(corner_h - corner_h_low))
assert shift_x < 2e-3 and shift_h < 1e-3

# ---------- worked example: hcp-Gd whisker along c, rough typical values ----
modulus = 21e9            # Pa, rough C44
burgers = 0.58            # nm, rough c-axis repeat
radius = 50.0             # nm
length = 5000.0           # nm
temperature = 600.0       # K
core = burgers            # nm, rough core radius
poisson = 0.26            # rough, for an isotropic line tension, about a fifth too low for Gd
surface_energy = 1.0      # J/m^2, rough
friction = 5.0            # MPa, assumed; real c-axis glide may have more than the restoring stress
ev = const.e
K = modulus*(burgers*1e-9)**2/(4*np.pi)/ev*1e-9      # eV/nm
log_core = np.log(radius/core)
barrier = K*ridge_height
axis_energy = K*(log_core - 1)
twist_axis = burgers/(np.pi*radius**2)               # rad/nm
twist_ridge = twist_axis*(1 - x_ridge**2)
thermal = const.k*temperature/ev

# Flexible line: bulge from line tension, checked by its shape equation
tension = log_core*(1 + poisson)/(1 - poisson)       # units of K
x_turn = brentq(lambda x: f_formula(x) + 1, x_ridge, 0.95)

def end_resistance(x):
    return np.sqrt(2*tension*max(f_formula(x) + 1, 0.0))

bulge = 2*quad(end_resistance, 0, x_turn)[0]

def shape(s, y):
    x, slope, _ = y
    density = 0.5*tension*slope**2 + f_formula(x) + 1
    return [slope, slope_formula(x)/tension, density]

def near_axis(s, y):
    return y[0] - 0.01
near_axis.terminal = True
path = solve_ivp(shape, (0, 100), [x_turn, 0, 0], events=near_axis,
                 rtol=1e-11, atol=1e-13)
assert path.status == 1
assert abs(2*path.y[2, -1]/bulge - 1) < 1e-3
bulge_ev = bulge*K*radius
decay_length = radius*np.sqrt(tension/2)

# Step on the end face pulls the end of the line outward.
# Elastic relaxation of the end face is left out; it moves the rest position
# further outward and changes the barrier.
pull = surface_energy*burgers*1e-9/ev*1e-9           # eV/nm
hold = K*end_resistance(x_ridge)
assert pull < hold
x_in = brentq(lambda x: K*end_resistance(x) - pull, 0, x_ridge)
x_out = brentq(lambda x: K*end_resistance(x) - pull, x_ridge, x_turn)
end_barrier = radius*quad(lambda x: K*end_resistance(x) - pull, x_in, x_out)[0]

# Lattice friction against the restoring stress
stress_unit = K*ev*1e9/(radius*burgers*1e-18)/1e6    # MPa
strongest = minimize_scalar(lambda x: -slope_formula(x), bounds=(0, x_ridge),
                            method="bounded", options={"xatol": 1e-9})
stress_max = -strongest.fun*stress_unit
assert friction < stress_max
x_stuck = brentq(lambda x: slope_formula(x)*stress_unit - friction,
                 0, strongest.x)
helix = log_core*(twist_ridge*x_ridge*radius)**2/2/ridge_height

# ---------- output ----------------------------------------------------------
print(f"ridge radius / R, formula: {x_ridge:.5f}")
print(f"ridge radius / R, quadrature: {peak.x:.5f}")
print(f"ridge height / K, formula: {ridge_height:.5f}")
print(f"ridge height / K, quadrature: {-peak.fun - f_numeric(0.0):.5f}")
print(f"largest energy error / K: {worst_energy:.1e}")
print(f"curvature at axis, ridge / K: {curv_axis:.3f}, {curv_ridge:.3f}")
print(f"ridge radius / R at twist share {share}: {x_held:.4f}")
print("Example: hcp-Gd whisker along c, rough values")
print(f"C44: {modulus/1e9:.0f} GPa")
print(f"Burgers vector and core radius: {burgers:.2f} nm")
print(f"cylinder radius: {radius:.0f} nm")
print(f"whisker length: {length:.0f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"energy unit K: {K:.3f} eV/nm")
print(f"ln(R/r0): {log_core:.3f}")
print(f"ridge distance from axis: {x_ridge*radius:.2f} nm")
print(f"barrier per length: {barrier:.3f} eV/nm")
print(f"straight-line barrier, whole whisker: {barrier*length:.0f} eV")
print(f"energy of centred line: {axis_energy:.2f} eV/nm")
print(f"twist, line on axis: {np.degrees(twist_axis)*1000:.2f} deg/um")
print(f"twist, line on ridge: {np.degrees(twist_ridge)*1000:.2f} deg/um")
print(f"thermal energy: {thermal:.4f} eV")
print("Neglected effects")
print(f"hexagon, ridge to face / equal-area R: {face_x:.4f}")
print(f"hexagon, height to face / K: {face_h:.4f}")
print(f"hexagon, ridge to corner / equal-area R: {corner_x:.4f}")
print(f"hexagon, height to corner / K: {corner_h:.4f}")
print(f"shift of position, degree 40 to 80: {shift_x:.1e}")
print(f"shift of height / K, degree 40 to 80: {shift_h:.1e}")
print(f"Poisson ratio for line tension: {poisson:.2f}")
print(f"line tension / K, isotropic estimate: {tension:.2f}")
print(f"bulge turning point / R: {x_turn:.4f}")
print(f"bulge energy: {bulge_ev:.0f} eV")
print(f"bulge decay length: {decay_length:.0f} nm")
print(f"surface energy: {surface_energy:.1f} J/m^2")
print(f"end-step pull: {pull:.2f} eV/nm")
print(f"largest holding force at end: {hold:.2f} eV/nm")
print(f"end rest position with step, unrelaxed face / R: {x_in:.3f}")
print(f"end saddle position with step, unrelaxed face / R: {x_out:.3f}")
print(f"end-escape barrier with step, unrelaxed face: {end_barrier:.1f} eV")
print(f"largest restoring stress: {stress_max:.2f} MPa")
print(f"radius of largest restoring stress / R: {strongest.x:.3f}")
print(f"assumed lattice friction: {friction:.1f} MPa")
print(f"friction holds line within: {x_stuck*radius:.1f} nm of axis")
print(f"surface shear strain from twist: {twist_axis*radius:.5f}")
print(f"helix lengthening energy / barrier, rough: {helix:.1e}")
print("no test failed")
```

Running it gives:

```
ridge radius / R, formula: 0.54120
ridge radius / R, quadrature: 0.54120
ridge height / K, formula: 0.15343
ridge height / K, quadrature: 0.15343
largest energy error / K: 2.0e-06
curvature at axis, ridge / K: 2.000, -4.688
ridge radius / R at twist share 0.7: 0.3935
Example: hcp-Gd whisker along c, rough values
C44: 21 GPa
Burgers vector and core radius: 0.58 nm
cylinder radius: 50 nm
whisker length: 5000 nm
temperature: 600 K
energy unit K: 3.509 eV/nm
ln(R/r0): 4.457
ridge distance from axis: 27.06 nm
barrier per length: 0.538 eV/nm
straight-line barrier, whole whisker: 2692 eV
energy of centred line: 12.13 eV/nm
twist, line on axis: 4.23 deg/um
twist, line on ridge: 2.99 deg/um
thermal energy: 0.0517 eV
Neglected effects
hexagon, ridge to face / equal-area R: 0.5183
hexagon, height to face / K: 0.1442
hexagon, ridge to corner / equal-area R: 0.5510
hexagon, height to corner / K: 0.1560
shift of position, degree 40 to 80: 7.8e-07
shift of height / K, degree 40 to 80: 1.3e-06
Poisson ratio for line tension: 0.26
line tension / K, isotropic estimate: 7.59
bulge turning point / R: 0.7411
bulge energy: 262 eV
bulge decay length: 97 nm
surface energy: 1.0 J/m^2
end-step pull: 3.62 eV/nm
largest holding force at end: 5.35 eV/nm
end rest position with step, unrelaxed face / R: 0.283
end saddle position with step, unrelaxed face / R: 0.697
end-escape barrier with step, unrelaxed face: 23.9 eV
largest restoring stress: 8.45 MPa
radius of largest restoring stress / R: 0.323
assumed lattice friction: 5.0 MPa
friction holds line within: 6.8 nm of axis
surface shear strain from twist: 0.00369
helix lengthening energy / barrier, rough: 2.9e-05
no test failed
```
